# Dead-Layer Capacitance and Polarization Recovery in a Harmonic Gradient Model

## Definitions and conventions

A dielectric film fills \(0<x<L\) between two ideal metal electrodes. All quantities depend on \(x\) alone, and capacitances and energies are per unit area. SI units are used, since the results concern voltages and capacitances of devices.

The polarization is split in two. The soft part \(P(x)\), directed along the film normal, is treated explicitly. The remaining response, electronic and from hard lattice modes, is local and linear and is described by a relative background permittivity \(\varepsilon_b\). With potential \(\phi\) and field \(E=-\phi'\), the displacement is
\[
D=\varepsilon_0\varepsilon_bE+P .
\]
The soft mode has bulk susceptibility \(\chi>0\), so the bulk relative permittivity is \(\varepsilon_r=\varepsilon_b+\chi\). A gradient coefficient \(g>0\) measures the energy cost of non-uniform \(P\).

The assumptions are:

1. The energy is quadratic in \(P\) and \(P'\), with constant coefficients.
2. The film contains no free charge.
3. The soft polarization is pinned: \(P(0)=P(L)=0\).
4. The electrodes screen perfectly: \(\phi(0)=V\), \(\phi(L)=0\).

At fixed voltage the equilibrium state makes the electric enthalpy
\[
G[P,\phi]=\int_0^L\left[\frac{P^2}{2\varepsilon_0\chi}+\frac g2P'^2-PE-\frac{\varepsilon_0\varepsilon_b}{2}E^2\right]dx \tag{1}
\]
stationary. For \(V>0\) the left electrode carries charge \(+D\), and \(C=D/V\).

## Theorem

Define \(\xi=\sqrt{g\varepsilon_0\chi}\). Under the four assumptions, the polarization recovers from the electrodes over the length
\[
\lambda=\xi\sqrt{\frac{\varepsilon_b}{\varepsilon_r}}, \tag{2}
\]
and the capacitance is given by
\[
\frac1C=\frac{L}{\varepsilon_0\varepsilon_r}
+\frac{2\lambda\chi}{\varepsilon_0\varepsilon_b\varepsilon_r}\tanh\frac{L}{2\lambda}. \tag{3}
\]
In a prescribed uniform field the recovery length would be \(\xi\). Continuity of displacement therefore shortens it by \(\sqrt{\varepsilon_r/\varepsilon_b}\), a large factor when \(\chi\gg\varepsilon_b\).

## Lemma 1: the field equations

Stationarity of (1) gives
\[
D'=0,\qquad \frac{P}{\varepsilon_0\chi}-gP''=E. \tag{4}
\]

**Proof.** Vary \(\phi\) with its end values fixed. Since \(\delta E=-\delta\phi'\),
\[
\delta G=-\int_0^L(P+\varepsilon_0\varepsilon_bE)\,\delta E\,dx
=\int_0^LD\,\delta\phi'\,dx=-\int_0^LD'\,\delta\phi\,dx .
\]
The boundary term vanishes because \(\delta\phi=0\) at both ends. As \(\delta\phi\) is otherwise arbitrary, \(D'=0\).

Now vary \(P\). Integrating the gradient term by parts gives
\[
\delta G=\int_0^L\left[\frac P{\varepsilon_0\chi}-gP''-E\right]\delta P\,dx+\big[gP'\delta P\big]_0^L .
\]
Pinning makes \(\delta P=0\) at the ends, which removes the last term and leaves the second equation. ∎

## Lemma 2: recovery in a prescribed uniform field

For comparison, impose \(E=V/L\) everywhere and solve only the second equation of (4). Multiplication by \(\varepsilon_0\chi\) gives
\[
P-\xi^2P''=\varepsilon_0\chi E .
\]
A particular solution is the constant \(\varepsilon_0\chi E\). The homogeneous solutions are \(e^{\pm x/\xi}\), and symmetry about the midplane selects their even combination. Pinning fixes its amplitude:
\[
P=\varepsilon_0\chi E\left[1-\frac{\cosh((x-L/2)/\xi)}{\cosh(L/2\xi)}\right].
\]
Here \(D\) is not uniform, so this is not a solution of the film's electrostatics. A comparison capacitance can still be defined from the mean displacement, \(C_u=\bar D/V\). The integral of the hyperbolic cosine over the film is \(2\xi\sinh(L/2\xi)\), so
\[
C_u=\frac{\varepsilon_0}{L}\left\{\varepsilon_b+\chi\left[1-\frac{2\xi}{L}\tanh\frac L{2\xi}\right]\right\}. \tag{5}
\]

## Proof of the theorem

**Recovery length.** In the actual film \(D\) is uniform, and the field follows the polarization:
\[
E=\frac{D-P}{\varepsilon_0\varepsilon_b}. \tag{6}
\]
Insert this into the second equation of (4) and collect the terms in \(P\):
\[
\left(\frac1{\varepsilon_0\chi}+\frac1{\varepsilon_0\varepsilon_b}\right)P-gP''=\frac D{\varepsilon_0\varepsilon_b}.
\]
The bracket equals \(\varepsilon_r/(\varepsilon_0\chi\varepsilon_b)\). Dividing by it gives
\[
P-\lambda^2P''=P_b,\qquad P_b=\frac{\chi}{\varepsilon_r}D,\qquad
\lambda^2=\frac{g\varepsilon_0\chi\varepsilon_b}{\varepsilon_r}=\xi^2\frac{\varepsilon_b}{\varepsilon_r}, \tag{7}
\]
which is (2).

The term \(1/(\varepsilon_0\varepsilon_b)\) is the depolarization stiffness. Where \(P\) falls below \(P_b\), equation (6) raises the field, and this pulls \(P\) back up. The restoring force is stronger than the soft mode's own by the factor \(\varepsilon_r/\varepsilon_b\), while the gradient energy is unchanged. The length is the square root of gradient coefficient over stiffness, hence the square root in (2).

**Profile.** The even solution of (7) that vanishes at both electrodes is
\[
P=P_b\left[1-\frac{\cosh((x-L/2)/\lambda)}{\cosh(L/2\lambda)}\right]. \tag{8}
\]

**Capacitance.** Integrating (8) gives
\[
\int_0^LP\,dx=\frac{\chi D}{\varepsilon_r}\left[L-2\lambda\tanh\frac L{2\lambda}\right].
\]
The voltage is the integral of (6):
\[
V=\frac{1}{\varepsilon_0\varepsilon_b}\left[DL-\int_0^LP\,dx\right]
=\frac D{\varepsilon_0\varepsilon_b}\left[L\left(1-\frac\chi{\varepsilon_r}\right)+\frac{2\lambda\chi}{\varepsilon_r}\tanh\frac L{2\lambda}\right].
\]
Since \(1-\chi/\varepsilon_r=\varepsilon_b/\varepsilon_r\), division by \(D\) gives (3). ∎

## Limits and the meaning of the dead layer

**Thick film.** For \(L\gg\lambda\) the hyperbolic tangent tends to one. Using \(\chi/(\varepsilon_b\varepsilon_r)=1/\varepsilon_b-1/\varepsilon_r\),
\[
\frac1C\simeq\frac{L-2\lambda}{\varepsilon_0\varepsilon_r}+\frac{2\lambda}{\varepsilon_0\varepsilon_b}. \tag{9}
\]
The film acts as a bulk dielectric of thickness \(L-2\lambda\) in series with two layers of thickness \(\lambda\) that have lost their soft response. These layers are an equivalent circuit: the polarization itself varies smoothly.

Two interface capacitances must be kept apart. Each replacement layer has
\[
C_d=\frac{\varepsilon_0\varepsilon_b}{\lambda}.
\]
A plot of \(1/C\) against the total thickness \(L\), at fixed material parameters, instead has intercept \(2/C_i\), with
\[
C_i=\frac{\varepsilon_0\varepsilon_b\varepsilon_r}{\lambda\chi}=C_d\frac{\varepsilon_r}{\chi}.
\]
They differ because the replacement layers occupy part of \(L\). The difference is small when \(\chi\gg\varepsilon_b\).

**Thin film.** For \(L\ll\lambda\), use \(\tanh y\simeq y-y^3/3\) with \(y=L/2\lambda\), so that \(2\lambda\tanh y\simeq L-L^3/(12\lambda^2)\). The terms linear in \(L\) add to \(L/(\varepsilon_0\varepsilon_b)\). In the cubic term, (7) gives \(\chi/(\varepsilon_b\varepsilon_r\lambda^2)=1/(g\varepsilon_0\varepsilon_b^2)\). Hence
\[
\frac1C\simeq\frac L{\varepsilon_0\varepsilon_b}\left[1-\frac{L^2}{12g\varepsilon_0\varepsilon_b}\right].
\]
Pinning suppresses the soft response, and \(\chi\) drops out to this order.

**Weak and strong soft response.** If \(\chi\ll\varepsilon_b\), then \(\lambda\simeq\xi\) and there is hardly any shortening. If \(\chi\gg\varepsilon_b\), then
\[
\lambda\simeq\sqrt{g\varepsilon_0\varepsilon_b},\qquad C_i\simeq\sqrt{\frac{\varepsilon_0\varepsilon_b}{g}} .
\]
When temperature changes \(\chi\) but leaves \(g\) and \(\varepsilon_b\) fixed, the interface term is then nearly independent of temperature, although the bulk term is not.

**Incomplete pinning.** Suppose both electrodes impose \(P=\eta P_b\) with \(0\le\eta\le1\). The deviation from \(P_b\) obeys the same linear equation, with its boundary amplitude reduced by \(1-\eta\). The second term of (3) is therefore multiplied by \(1-\eta\), while \(\lambda\) is unchanged. The recovery length alone does not determine the dead layer.

## Proposition: a shorter recovery length, a lower capacitance

For the same material parameters, thickness and voltage, \(C\le C_u\).

**Proof.** Multiply the second equation of (4) by \(P\) and integrate. The boundary terms vanish by pinning:
\[
\int_0^L\left[\frac{P^2}{\varepsilon_0\chi}+gP'^2\right]dx=\int_0^LPE\,dx .
\]
Inserting this into (1) gives
\[
G=-\frac12\int_0^L(P+\varepsilon_0\varepsilon_bE)E\,dx .
\]
For the true state \((P_*,\phi_*)\), \(D\) is uniform and \(G_*=-DV/2=-CV^2/2\). For the uniform-field state, \(E=V/L\) comes out of the integral and \(G_u=-\bar DV/2=-C_uV^2/2\).

At fixed \(P\), (1) is concave in \(\phi\), because its quadratic term in \(\phi'\) is negative. The stationary potential \(\phi_*\) thus maximizes \(G\) at \(P=P_*\). At fixed \(\phi\), (1) is convex in \(P\). With \(\phi_u\) the potential of the uniform field,
\[
G_*=G[P_*,\phi_*]\ \ge\ G[P_*,\phi_u]\ \ge\ \min_PG[P,\phi_u]=G_u .
\]
Thus \(-CV^2/2\ge-C_uV^2/2\), so \(C\le C_u\). ∎

The two effects can be compared through fractional penalties relative to the bulk value \(\varepsilon_0\varepsilon_r/L\). For films thick compared with both lengths, (3) and (5) give
\[
\frac{\varepsilon_0\varepsilon_r}{LC}-1=\frac{2\lambda\chi}{\varepsilon_bL},\qquad
1-\frac{C_uL}{\varepsilon_0\varepsilon_r}=\frac{2\xi\chi}{\varepsilon_rL}. \tag{10}
\]
The first is an excess of inverse capacitance, the second a loss of capacitance. Their ratio is
\[
\frac{\lambda\varepsilon_r}{\xi\varepsilon_b}=\sqrt{\frac{\varepsilon_r}{\varepsilon_b}}=\frac\xi\lambda .
\]
When both penalties are small the two measures agree to first order, and the penalty grows by the same factor by which the length shrinks. When they are not small, a comparison of like measures gives a smaller factor. The damaged region is narrower, but it stands in series with the film and must carry the full displacement with its low permittivity.

## Lemma 3: the correction for lattice planes

The continuum profile cannot be trusted if \(\lambda\) is smaller than the plane spacing \(a_0\). A simple discrete model shows how large the correction can be; its size and sign depend on where the pinned boundary is placed. Place \(P_n\) on planes \(x=na_0\), replace \(P'\) by nearest-neighbour differences, and assign half a cell to each pinned end plane. If the film is thick enough for the two ends not to interact, \(\lambda\) in (9) is replaced by
\[
t=\sqrt{\lambda^2+\frac{a_0^2}{4}} . \tag{11}
\]

**Proof.** With uniform \(D\), equation (7) becomes
\[
P_n-\frac{\lambda^2}{a_0^2}(P_{n+1}-2P_n+P_{n-1})=P_b .
\]
Near the left electrode the deficit is \(P_b-P_n=P_br^n\) with \(r=e^{-\kappa a_0}\). Substitution gives
\[
\frac{a_0^2}{\lambda^2}=r+r^{-1}-2=4\sinh^2\frac{\kappa a_0}2 .
\]
In the continuum, the integrated deficit divided by \(P_b\) is \(\lambda\). Here it is
\[
t=a_0\left[\frac12+\sum_{n=1}^\infty r^n\right]=\frac{a_0}2\,\frac{1+r}{1-r}=\frac{a_0}2\coth\frac{\kappa a_0}2 .
\]
Since \(\coth^2z=1+1/\sinh^2z\), this equals \((a_0/2)\sqrt{1+4\lambda^2/a_0^2}\), which is (11). The voltage depends on the profile through the integrated deficit alone, so \(t\) takes the place of \(\lambda\) in (9). ∎

The floor \(a_0/2\) reflects the half-cell convention and is not a universal property of surfaces. Even the sign of the correction depends on it. Place \(P_n\) instead at the cell centres \(x=(n+\tfrac12)a_0\), and make \(P\) vanish at the cell edge through the mirror value \(P_{-1}=-P_0\). The deficit is then \(P_b\,2r^{n+1}/(1+r)\), and \(t=a_0/\sinh\kappa a_0=\lambda^2/\sqrt{\lambda^2+a_0^2/4}\), which is smaller than \(\lambda\). The shortening is also weaker on the lattice. The decay rate is \(\kappa=(2/a_0)\,\mathrm{arsinh}(a_0/2\lambda)\), with \(\xi\) replacing \(\lambda\) for a uniform field. Because arsinh is concave for positive argument, the ratio of the two rates is less than \(\xi/\lambda\).

## Remark: quartic stiffness

Let the energy density contain an additional \(\beta P^4/4\), with \(\beta>0\). At fixed \(D\), define
\[
U(D)=\min_P\int_0^L\left[\frac{P^2}{2\varepsilon_0\chi}+\frac g2P'^2+\frac{\beta}{4}P^4+\frac{(D-P)^2}{2\varepsilon_0\varepsilon_b}\right]dx .
\]
Because \(P\) is stationary, only the explicit dependence on \(D\) contributes to the derivative, and (6) gives \(dU/dD=V\). To first order in \(\beta\), \(\delta U=(\beta/4)\int P^4dx\), evaluated with the harmonic profile. That profile is proportional to \(D\), so \(\delta U\propto D^4\) and
\[
\delta V=\frac{4\,\delta U}{D}=\frac\beta D\int_0^LP^4dx>0 .
\]
More voltage is needed for the same charge, so less charge is stored at the same voltage.

## Worked example: a 10 nm memory capacitor

Take 26 cells of 0.39 nm, so \(L=10.14\) nm, with \(\varepsilon_r=300\), \(\varepsilon_b=5.5\), \(\chi=294.5\), \(g=10^{-10}\) V m³/C and \(V=0.5\) V. These are rough values in the regime of strontium titanate. The value 5.5 is close to the electronic permittivity alone, and counting hard modes in the background would raise it. The results are sensitive to both \(\varepsilon_b\) and \(g\). At fixed \(\varepsilon_r\) and \(g\), \(\varepsilon_b=10\) and \(20\) change the capacitance found below from 15.1 to 17.1 and 19.3 μF/cm², and the shortening from 7.4 to 5.5 and 3.9. At \(\varepsilon_b=5.5\), \(g=10^{-11}\) and \(5\times10^{-10}\) V m³/C give 21.3 and 9.9 μF/cm². The lengths are
\[
\xi=\sqrt{g\varepsilon_0\chi}=0.511\ \text{nm},\qquad
\lambda=0.511\sqrt{5.5/300}=0.069\ \text{nm},
\]
a shortening by 7.4. For the capacitance, (3) gives
\[
\frac{\varepsilon_0}C=\frac{10.14}{300}+\frac{2(0.0691)(294.5)}{(5.5)(300)}
=0.0338+0.0247=0.0585\ \text{nm},
\]
or \(C=15.1\) μF/cm² (0.151 F/m²). The bulk value would be 26.2 μF/cm², and the uniform-field value (5) is 23.6 μF/cm². The penalties in (10) are 0.730 and 0.099, whose ratio is again 7.4. These are unlike measures: the losses of capacitance are 42% and 9.9%, a ratio of 4.3.

As a test, (1) was made stationary numerically in \(P\) and \(\phi\) together, on 4000 elements and without imposing uniform \(D\). The resulting profile had a decay length of 0.0691 nm, and the capacitance agreed with (3) at 15.14 μF/cm². The numerical output below lists further values.

The stored charge density is \(D=CV=7.6\) μC/cm². The midplane field is 0.285 MV/cm, while the field at the electrode is larger by \(\varepsilon_r/\varepsilon_b\), at 15.5 MV/cm. The excess drop is 0.106 V per electrode, so the two interfaces take about 42% of the applied voltage. The electrode field extends over less than a cell and should not be compared directly with the breakdown field of a film.

## What the model leaves out in this example

**Lattice planes.** Here \(\lambda/a_0=0.18\), so the continuum model is outside its domain. Equation (11) gives \(t=0.207\) nm, and the capacitance falls to 8.2 μF/cm². With the cell-centred convention \(t=0.023\) nm, and the capacitance rises to 21.1 μF/cm² instead. This spread shows that 15.1 μF/cm² is the continuum model's result and not a device prediction, and that neither lattice value is one either: the atomic structure of the interface decides.

**Electrode screening.** In a linear Thomas–Fermi electrode with screening length \(\ell\) and background permittivity \(\varepsilon_e\), the surface field \(D/(\varepsilon_0\varepsilon_e)\) decays exponentially over \(\ell\). Its integral adds \(\ell/(\varepsilon_0\varepsilon_e)\) to \(1/C\) per electrode. For the rough values \(\ell=0.05\) nm and \(\varepsilon_e=5\), the continuum capacitance becomes 11.3 μF/cm². With lattice planes as well, it is 6.9 μF/cm² in the half-cell convention and 14.3 μF/cm² in the cell-centred one.

**Nonlinearity.** With the rough value \(\beta=7\times10^9\) V m⁵/C³, a full solution of the continuum model at 0.5 V stores 4.8% less charge than the harmonic film.

**Temperature of use.** Scale \(\chi\) by a Curie–Weiss law with characteristic temperature 35 K, from 300 K to 358 K (85 °C), keeping \(g\) and \(\varepsilon_b\) fixed. The bulk permittivity drops to 247, and the continuum capacitance to 13.5 μF/cm². The recovery length stays at 0.069 nm, as the strong-response limit requires.

**Leakage.** For an assumed 1 eV electron barrier at 358 K, the Richardson formula with the free-electron mass gives \(1.3\times10^{-7}\) A/cm². Image-force lowering, in volts, is \(\sqrt{eE/(4\pi\varepsilon_0\varepsilon_b)}\), with \(e\) the elementary charge. The background permittivity is used on the assumption that the soft mode is too slow to follow the passing electron. With the midplane field at this temperature, 0.31 MV/cm, the lowering amounts to 0.090 eV. The top of the image-lowered barrier lies about 1.45 nm from the emitting electrode, well beyond the dead layer, so in this model the dead-layer drop of 0.094 eV lowers the barrier in full. The current over the barrier rises to \(5\times10^{-5}\) A/cm², and a WKB estimate of tunnelling just below the top adds about a third. That estimate ignores quantum reflection near and above the top, which can cancel or reverse the gain. The whole figure is crude. The drop depends on the interface model: across the two lattice conventions, with and without electrode screening, it runs from 0.04 to 0.17 eV and the current from about \(1\times10^{-5}\) to \(3\times10^{-4}\) A/cm². The Richardson formula also assumes that electrons cross the barrier top without scattering. For an assumed mobility of 2 to 10 cm²/(V s) and the free-electron mass, the mean free path is only 0.15 to 0.7 nm, shorter than the distance to the top, and diffusion lowers the current by a factor of about 3 to 9. What remains is that the current depends exponentially on the barrier and on the drop at the interface. Direct tunnelling through the whole film has a WKB exponent of about 90 for one free-electron mass and is negligible beside it. Transport through defects is not included.

**Comparison with real capacitors.** The thickness, voltage and permittivity are plausible for a strontium titanate DRAM film, but 300 is a bulk-like value, and thin films often have less. The continuum result corresponds to an equivalent oxide thickness of 0.23 nm, referred to a permittivity of 3.9. Scaling by the ratio of capacitances, \(0.228\times15.14/6.94\), gives 0.50 nm with electrode screening and the half-cell lattice of (11); the cell-centred lattice gives 0.24 nm. Real electrodes need not pin \(P\) to zero. In the continuum model with perfect screening, relaxing the pinning from \(\eta=0\) to \(\eta=1\) moves the capacitance from 15.1 to 26.2 μF/cm². If \(g\), \(\varepsilon_b\) and the pinning stay the same, choosing a film of higher bulk permittivity reduces only the first term of (3). For a thick film the interface term varies as \((\chi/\varepsilon_r)^{3/2}\), so it rises slightly toward its strong-response value and limits the gain; in the harmonic continuum example it caps \(C\) near 35 μF/cm². At working voltage the quartic term sets a lower limit: with the \(\beta\) above and 0.5 V, charge over voltage levels off near 25 μF/cm² and the differential capacitance near 16 μF/cm², however large \(\chi\) is made.

## Table of computed values

```
INPUTS (rough typical values)
cell height: 0.39 nm
number of cells: 26
film thickness L: 10.14 nm
bulk relative permittivity er: 300
background permittivity eb: 5.5
soft susceptibility chi: 294.5
gradient coefficient g: 1e-10 V m^3/C
voltage: 0.5 V
CONTINUUM MODEL
uniform-field length xi: 0.5106 nm
uniform-displacement length lambda: 0.06914 nm
lambda read from computed profile: 0.06913 nm
xi read from computed profile: 0.5104 nm
shortening xi/lambda: 7.385
bulk capacitance er*eps0/L: 26.2 uF/cm2
capacitance C: 15.14 uF/cm2
capacitance C from formula: 15.14 uF/cm2
uniform-field capacitance: 23.61 uF/cm2
replacement layer eb*eps0/lambda: 70.43 uF/cm2
interface C_i from intercept: 71.75 uF/cm2
effective permittivity C*L/eps0: 173.4
equivalent oxide thickness (3.9): 0.2281 nm
fractional penalty, excess of 1/C: 0.7302
fractional penalty, uniform field: 0.09887
stored charge density D: 7.57 uC/cm2
mean field V/L: 0.4931 MV/cm
midplane field: 0.285 MV/cm
field at electrode D/(eps0*eb): 15.54 MV/cm
excess voltage drop per electrode: 0.1055 V
NEGLECTED EFFECTS
lambda / cell height: 0.1773
lattice replacement thickness: 0.2069 nm
lattice capacitance: 8.225 uF/cm2
electrode screening length: 0.05 nm
electrode background permittivity: 5
C with electrode screening: 11.28 uF/cm2
C with lattice and electrodes: 6.936 uF/cm2
quartic coefficient beta: 7e+09 V m^5/C^3
charge loss from quartic term: 4.78 %
room temperature; Curie temperature: 300 K; 35 K
hot temperature: 358.1 K
hot bulk permittivity: 247
hot lambda: 0.069 nm
hot capacitance: 13.5 uF/cm2
electron barrier: 1 eV
tunnelling mass: 1 electron masses
hot dead-layer barrier lowering: 0.09352 eV
hot image-force lowering: 0.08989 eV
hot thermionic current, bare barrier: 1.31e-07 A/cm2
hot thermionic current, lowered: 4.98e-05 A/cm2
WKB tunnelling exponent: 89.8
```
